# Stark shift and overlap loss in a 10 nm GaAs well: test program

```python
"""Quantum-confined Stark shift in a well with impenetrable walls at z = +-L/2.

Results under test, for a carrier of mass m in a field F (e > 0):
  weak field    dE = -C m e^2 F^2 L^4 / hbar^2,  C = (15 - pi^2)/(24 pi^4)
  strong field  dE = a (hbar^2 e^2 F^2/(2m))^(1/3) - e F L/2 - E1
  overlap       M^2 = 1 - S ((m_e + m_h) e F L^3/hbar^2)^2 at weak field
Symbols: lam = m e F L^3/hbar^2; x = z/L; X = L/ell = (2 lam)^(1/3), with
ell = (hbar^2/(2 m e F))^(1/3); -a is the first zero of Ai; E1 is the
zero-field ground energy. Scaled energies are in units of hbar^2/(m L^2).
Positive lam pushes the particle to negative x (electron), negative lam
to positive x (hole).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

pi = np.pi
C = (15 - pi**2) / (24 * pi**4)
S = (pi**2 / 60 + 1 / 24 - 7 / (4 * pi**2)) / (2 * pi**4)
zeros, _, _, slopes = ai_zeros(2)
a, a_second = -zeros
slope = slopes[0]

# Sine basis on Gauss-Legendre nodes; matrix elements of x by quadrature.
nodes, weights = np.polynomial.legendre.leggauss(200)
x, w = nodes / 2, weights / 2
n = np.arange(1, 61)
basis = np.sqrt(2) * np.sin(pi * np.outer(x + 0.5, n))
x_matrix = basis.T @ ((w * x)[:, None] * basis)
kinetic = np.diag(pi**2 * n**2 / 2)


def diagonalize(lam):
    """Ground energy and wavefunction on the nodes, from the matrix."""
    energy, vectors = eigh(kinetic + lam * x_matrix)
    psi = basis @ vectors[:, 0]
    return energy[0], psi * np.sign(np.sum(w * psi))


def airy_root(lam):
    """Ground energy above the lower corner, in units of e F ell."""
    X = (2 * lam)**(1 / 3)

    def wall_condition(s):
        ai0, _, bi0, _ = airy(-s)
        ai1, _, bi1, _ = airy(X - s)
        return ai0 * bi1 - bi0 * ai1

    # Upper end: variational bound, kept below the second level.
    upper = min(X / 2 + pi**2 / X**2, max(a_second, 4 * pi**2 / X**2))
    return brentq(wall_condition, a - 0.05, upper, xtol=1e-13), X


def full_shift(lam):
    s, X = airy_root(lam)
    return lam / X * (s - X / 2) - pi**2 / 2


def triangular_shift(lam):
    X = (2 * lam)**(1 / 3)
    return lam / X * (a - X / 2) - pi**2 / 2


def airy_wavefunction(lam):
    s, X = airy_root(lam)
    ai0, _, bi0, _ = airy(-s)
    ai, _, bi, _ = airy(X * (x + 0.5) - s)
    psi = ai * bi0 - bi * ai0
    psi = psi / np.sqrt(np.sum(w * psi**2))
    return psi * np.sign(np.sum(w * psi))


def squared_overlap(lam_e, lam_h):
    psi_e = diagonalize(lam_e)[1]
    psi_h = diagonalize(-lam_h)[1]
    return np.sum(w * psi_e * psi_h)**2


# Weak field: energy, displacement and first-order wavefunction.
small = 0.3
energy_plus, psi_plus = diagonalize(small)
psi_minus = diagonalize(-small)[1]
C_numeric = (pi**2 / 2 - energy_plus) / small**2
assert abs(C_numeric / C - 1) < 1e-4
assert abs(np.sum(w * x * psi_plus**2) / (-2 * C * small) - 1) < 1e-4
phi = np.sqrt(2) / (2 * pi**2) * (
    x * np.cos(pi * x) + pi * (x**2 - 0.25) * np.sin(pi * x))
assert np.max(abs((psi_plus - psi_minus) / (2 * small) - phi)) < 2e-6

# Weak field: loss of overlap for two different masses.
S_numeric = (1 - squared_overlap(0.1, 0.5)) / 0.6**2
assert abs(S_numeric / S - 1) < 1e-3

# Airy quantization against diagonalization, from weak to strong field.
for lam in (1.0, 5.0, 20.0, 50.0, 150.0, 450.0):
    difference = full_shift(lam) + pi**2 / 2 - diagonalize(lam)[0]
    assert abs(difference) < 1e-6

# Leading effect of the far wall on the triangular level.
lam = 80.0
X = (2 * lam)**(1 / 3)
ai_far, _, bi_far, _ = airy(X - a)
wall_formula = ai_far / (pi * slope**2 * bi_far)
wall_numeric = diagonalize(lam)[0] * X / lam + X / 2 - a
assert abs(wall_numeric / wall_formula - 1) < 0.01

# Mean distance from the near wall in the triangular limit.
lam = 400.0
X = (2 * lam)**(1 / 3)
distance = np.sum(w * (x + 0.5) * diagonalize(lam)[1]**2)
assert abs(distance * X / (2 * a / 3) - 1) < 1e-4

# Worked example.
L = 10e-9
mass_e, mass_h = 0.07, 0.35


def energy_unit(mass):
    """hbar^2/(m L^2) in meV."""
    return const.hbar**2 / (mass * const.m_e * L**2) / const.e * 1e3


unit_e, unit_h = energy_unit(mass_e), energy_unit(mass_h)


def drop(field):
    """e F L in meV for a field in kV/cm."""
    return field * 1e5 * L * 1e3


# Overlap from Airy functions against the sine-basis wavefunctions.
lam_e, lam_h = drop(200) / unit_e, drop(200) / unit_h
hole_airy = airy_wavefunction(lam_h)[::-1]
overlap_airy = np.sum(w * airy_wavefunction(lam_e) * hole_airy)**2
assert abs(overlap_airy - squared_overlap(lam_e, lam_h)) < 1e-6

# Parameters at which each limiting shift is 10 percent too large.
lam_quadratic = brentq(
    lambda t: -C * t**2 / full_shift(t) - 1.1, 5, 100)
lam_triangular = brentq(
    lambda t: triangular_shift(t) / full_shift(t) - 1.1, 20, 60)

print(f"well width L = {L * 1e9:.1f} nm")
print(f"masses: electron {mass_e:.2f}, hole {mass_h:.2f} (free-electron masses)")
print(f"C = {C:.7f}, from diagonalization {C_numeric:.7f}")
print(f"S = {S:.5e}, from diagonalization {S_numeric:.5e}")
print(f"a = {a:.5f}, Ai'(-a) = {slope:.5f}")
print(f"far-wall term at lam=80: formula {wall_formula:.4e}, "
      f"numeric {wall_numeric:.4e}")
print(f"quadratic shift 10% too large at lam = {lam_quadratic:.2f}")
print(f"triangular shift 10% too large at lam = {lam_triangular:.2f}")
for name, unit in (("electron", unit_e), ("hole", unit_h)):
    per_field = drop(1.0)
    print(f"{name}: hbar^2/(m L^2) = {unit:.3f} meV, "
          f"E1 = {unit * pi**2 / 2:.3f} meV")
    print(f"{name}: 10% fields, quadratic {lam_quadratic * unit / per_field:.1f}"
          f", triangular {lam_triangular * unit / per_field:.1f} kV/cm")

fields = (10, 50, 100, 200, 500, 1000)
for name, unit in (("electron", unit_e), ("hole", unit_h)):
    print(f"{name} shifts in meV: F (kV/cm), lam, full, quadratic, triangular")
    for field in fields:
        lam = drop(field) / unit
        print(f"  {field:5d} {lam:8.3f} {unit * full_shift(lam):10.3f} "
              f"{-unit * C * lam**2:10.3f} {unit * triangular_shift(lam):10.3f}")

print("F (kV/cm), transition shift (meV), M^2, weak-field M^2 formula")
for field in fields:
    lam_e, lam_h = drop(field) / unit_e, drop(field) / unit_h
    total = unit_e * full_shift(lam_e) + unit_h * full_shift(lam_h)
    print(f"  {field:5d} {total:10.3f} {squared_overlap(lam_e, lam_h):10.3e} "
          f"{1 - S * (lam_e + lam_h)**2:10.4f}")

field = 100
lam_e, lam_h = drop(field) / unit_e, drop(field) / unit_h
print(f"at {field} kV/cm: e F L = {drop(field):.1f} meV")
for name, lam, sign in (("electron", lam_e, 1), ("hole", lam_h, -1)):
    psi = diagonalize(sign * lam)[1]
    mean_z = np.sum(w * x * psi**2) * L * 1e9
    ell = L * 1e9 / (2 * lam)**(1 / 3)
    print(f"{name}: mean z = {mean_z:.3f} nm, ell = {ell:.3f} nm, "
          f"a*ell = {a * ell:.3f} nm")
total = unit_e * full_shift(lam_e) + unit_h * full_shift(lam_h)
print(f"transition shift = {total:.3f} meV = "
      f"{total * 1e-3 * const.e * 1e7:.4e} erg")
statvolt = const.c * 1e-6
print(f"field = {field * 1e3 / statvolt:.2f} statvolt/cm")
print("OK")
```

Printed output:

```
well width L = 10.0 nm
masses: electron 0.07, hole 0.35 (free-electron masses)
C = 0.0021945, from diagonalization 0.0021945
S = 1.48077e-04, from diagonalization 1.48066e-04
a = 2.33811, Ai'(-a) = 0.70121
far-wall term at lam=80: formula 2.2192e-04, numeric 2.2209e-04
quadratic shift 10% too large at lam = 37.62
triangular shift 10% too large at lam = 29.27
electron: hbar^2/(m L^2) = 10.886 meV, E1 = 53.719 meV
electron: 10% fields, quadratic 409.6, triangular 318.6 kV/cm
hole: hbar^2/(m L^2) = 2.177 meV, E1 = 10.744 meV
hole: 10% fields, quadratic 81.9, triangular 63.7 kV/cm
electron shifts in meV: F (kV/cm), lam, full, quadratic, triangular
     10    0.919     -0.020     -0.020    -39.629
     50    4.593     -0.503     -0.504    -22.899
    100    9.186     -2.002     -2.016    -15.111
    200   18.373     -7.857     -8.064    -13.062
    500   45.932    -44.158    -50.399    -44.627
   1000   91.864   -142.421   -201.598   -142.437
hole shifts in meV: F (kV/cm), lam, full, quadratic, triangular
     10    4.593     -0.101     -0.101     -4.580
     50   22.966     -2.422     -2.520     -3.100
    100   45.932     -8.832    -10.080     -8.925
    200   91.864    -28.484    -40.320    -28.487
    500  229.660   -109.226   -251.997   -109.226
   1000  459.320   -270.225  -1007.988   -270.225
F (kV/cm), transition shift (meV), M^2, weak-field M^2 formula
     10     -0.121  9.955e-01     0.9955
     50     -2.925  9.015e-01     0.8875
    100    -10.834  7.075e-01     0.5501
    200    -36.341  3.892e-01    -0.7994
    500   -153.384  6.244e-02   -10.2465
   1000   -412.646  3.828e-03   -43.9862
at 100 kV/cm: e F L = 100.0 meV
electron: mean z = -0.398 nm, ell = 3.790 nm, a*ell = 8.861 nm
hole: mean z = 1.581 nm, ell = 2.216 nm, a*ell = 5.182 nm
transition shift = -10.834 meV = -1.7358e-14 erg
field = 333.56 statvolt/cm
OK
```
